# Beat nodes in quantum oscillations of a Rashba gas and warped cylinder: verification in Python

```python
"""Rashba beat nodes versus J0 beating of a warped cylinder (Hartree units).
Tests: Fermi radii, Berry phase, masses from the 2x2 Hamiltonian; Landau levels by
diagonalization; Poisson formulas against direct level sums; node fields found by
demodulating the directly summed dn/dmu; recovery of alpha from those nodes."""
import numpy as np
from numpy import pi, sqrt, cos, sin, exp
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import j0, jn_zeros

tesla = pc['atomic unit of mag. flux density'][0]
a0 = pc['Bohr radius'][0]; eV = pc['Hartree energy in eV'][0]
kelvin = pc['hartree-kelvin relationship'][0]
m, n, al, g, T = 0.04, 2.8e-5, 0.007, -4.0, 4e-6      # chosen inputs
kR = m*al; mu = pi*n/m - m*al**2; k0 = sqrt(kR**2 + 2*m*mu)
kp, km = k0 - kR, k0 + kR
Fb, dF, dl = pi*n, 2*kR*k0, 0.5 - g*m/4
sx = np.array([[0, 1], [1, 0]], complex); sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]); one = np.eye(2)

# 1. Zero-field circles from the 2x2 Hamiltonian
def H0(k, th): return k*k/(2*m)*one + al*k*(sx*sin(th) - sy*cos(th))
def radius(E, band, lo=1e-9, hi=1.0):
    return brentq(lambda k: np.linalg.eigvalsh(H0(k, 0.7))[band] - E, lo, hi, xtol=1e-16)
rp, rm = radius(mu, 1), radius(mu, 0)
npl, nmi = rp**2/(4*pi), rm**2/(4*pi); dn = nmi - npl
assert abs(rp/kp - 1) < 1e-9 and abs(rm/km - 1) < 1e-9 and abs((npl + nmi)/n - 1) < 1e-9
def alpha_from(a, b): return sqrt(pi)*(sqrt(b) - sqrt(a))/m
assert abs(alpha_from(npl, nmi)/al - 1) < 1e-7 and abs(2*pi*dn/dF - 1) < 1e-7
al1, al2 = dn/m*sqrt(pi/(2*n)), dn/m*sqrt(pi/(2*(n - dn)))
assert abs((1 - al1/al)/(dn**2/(8*n*n)) - 1) < 0.01
assert abs((al2/al - 1)/(dn/(2*n)) - 1) < 0.05
h = 1e-6
for band, k in ((1, kp), (0, km)):                    # m_c = (1/2pi) dA/dE
    mc = (radius(mu + h, band)**2 - radius(mu - h, band)**2)/(4*h)
    assert abs(mc/(m*k/k0) - 1) < 1e-6
    v = [np.linalg.eigh(H0(k, t_))[1][:, band] for t_ in np.linspace(0, 2*pi, 60, endpoint=False)]
    loop = np.prod([np.vdot(v[i], v[(i + 1) % 60]) for i in range(60)])
    assert abs(abs(np.angle(loop)) - pi) < 1e-9       # Berry phase pi
En = -0.3*m*al**2                                     # mu < 0: the radii add
assert abs((radius(En, 0, 1e-9, kR) + radius(En, 0, kR, 1.0))/(2*m*al) - 1) < 1e-7

# 2. Landau levels by diagonalization in the oscillator basis
def level(N, B, s): return N*B/m + s*sqrt((dl*B/m)**2 + 2*al**2*B*N)
B1, M = 4e-6, 80
a = np.diag(sqrt(np.arange(1.0, M + 2)), 1)
px = sqrt(B1/2)*(a + a.T); py = 1j*sqrt(B1/2)*(a - a.T)
assert np.allclose((px@py - py@px)[:M, :M], -1j*B1*np.eye(M), atol=1e-15, rtol=0)
kin = ((px@px + py@py)/(2*m))[:M, :M]
H = (np.kron(kin, one) + al*(np.kron(py[:M, :M], sx) - np.kron(px[:M, :M], sy))
     + g*B1/4*np.kron(np.eye(M), sz))
Nn = np.arange(140.0)
exact = np.sort(np.r_[level(Nn, B1, 1), level(Nn[1:], B1, -1)])[:100]
assert np.max(abs(np.linalg.eigvalsh(H)[:100] - exact)) < 1e-12
def S(B): return sqrt((al*k0)**2 + (dl*B/m)**2)
def Nidx(B, s): return (mu + m*al**2 - s*S(B))*m/B
def ww(B, s): return 1 - s*m*al**2/S(B)               # omega * dN/dE
for s in (1, -1):
    assert abs(brentq(lambda N: level(N, B1, s) - mu, 1, 100, xtol=1e-13) - Nidx(B1, s)) < 1e-9
Bh, Th, Nb = 2e-6, 5e-5, np.arange(300.0)             # hot gas: oscillations gone
lev = np.r_[level(Nb, Bh, 1), level(Nb[1:], Bh, -1)]
assert abs(Bh/(2*pi)*np.sum(0.5*(1 - np.tanh((lev - mu)/(2*Th))))/n - 1) < 1e-6

# 3. Direct sums of -df/dE over levels against the Poisson formulas
def ker(e): return 1/(4*T*np.cosh(np.clip(e/(2*T), -300, 300))**2)
def R(x): return 2*x*exp(-x)/(1 - exp(-2*x))
def X(B): return 2*pi**2*T*m/B
def rashba_direct(B):
    b = B[:, None]
    tot = ker(level(Nn, b, 1) - mu).sum(1) + ker(level(Nn[1:], b, -1) - mu).sum(1)
    return B/(2*m)*tot - 1
t = dF/(4*m); muc = Fb/m; spin = cos(pi*g*m/2)
def cyl_direct(B, nk):
    b = B[:, None]; N = np.round(Fb/b) + np.arange(-11, 12); tot = 0
    for th in (np.arange(nk) + 0.5)*pi/nk:
        for s in (1, -1):
            e = (N + 0.5)*b/m + s*g*b/4 - 2*t*cos(th) - muc
            tot = tot + (ker(e)*(N >= 0)).sum(1)
    return B/(2*m)*tot/nk - 1
Bt = Fb/np.linspace(10.13, 64.7, 41); r = np.arange(1, 201)[:, None]
pois = sum((ww(Bt, s)*R(r*X(Bt)*ww(Bt, s))*cos(2*pi*r*Nidx(Bt, s))).sum(0) for s in (1, -1))
errR = np.max(abs(rashba_direct(Bt) - pois))
assert errR < 1e-3      # N(E) is linearized across the thermal window: error ~ T N''/N'
poisC = 2*((-1.0)**r*R(r*X(Bt))*cos(pi*r*g*m/2)*j0(pi*r*dF/Bt)*cos(2*pi*r*Fb/Bt)).sum(0)
errC = np.max(abs(cyl_direct(Bt, 400) - poisC))
assert errC < 1e-7
for s_ in (0.5, 2.0):   # Lorentzian transform gives the Dingle factor
    assert abs(2*quad(lambda y: 1/(pi*(1 + y*y)), 0, np.inf, weight='cos', wvar=s_)[0] - exp(-s_)) < 1e-7
z = 30.0                # stationary-phase form against k_z quadrature
avg = quad(lambda th: cos(z*cos(th)), 0, pi, limit=200)[0]/pi
assert abs(avg - sqrt(2/(pi*z))*cos(z - pi/4)) < sqrt(2/(pi*z))/(4*z)

# 4. Nodes by Gaussian-window demodulation at Fbar (p = Fbar/B counts fast periods)
p = np.arange(1.5, 71, 1/256); Bg = Fb/p; sig = 0.8
def demod(y, p0):
    W = exp(-(p - p0)**2/(2*sig**2)); return 2*np.dot(y, W)/W.sum()
def nodes(signal):
    y = signal/R(X(Bg)); yc, ys = y*cos(2*pi*p), y*sin(2*pi*p)
    scan = np.linspace(5.5, 5.6*Fb/dF, 250); val = [demod(yc, q) for q in scan]
    rt = [brentq(lambda q: demod(yc, q), scan[i], scan[i + 1])
          for i in range(249) if val[i]*val[i + 1] < 0]
    return Fb/np.array(rt), np.array([demod(ys, q) for q in rt])
BR, resR = nodes(rashba_direct(Bg)); BC, resC = nodes(cyl_direct(Bg, 24))
j = np.arange(1, 6); xR = sqrt((j + 0.5)**2 - 4*dl**2); xC = jn_zeros(0, 5)/pi
assert len(BR) == 5 and len(BC) == 5                  # no j = 0 Rashba node
# the window shifts a zero by ~ sigma^2 f''/(2 f'): 0.1% and 0.4% at the highest field
assert np.max(abs(BR*xR/dF - 1)) < 3e-3 and np.max(abs(BC*xC/dF - 1)) < 6e-3
Bj = dF/xR
da = sum(s*ww(Bj, s)*R(X(Bj)*ww(Bj, s)) for s in (1, -1))/R(X(Bj))
assert np.max(abs(resR - (-1.0)**j*da)) < 1.5e-3 and np.max(abs(resC)) < 3e-4
assert np.max(abs(da + 2*m*al**2/S(Bj)*(2 - X(Bj)/np.tanh(X(Bj))))) < 1e-4
beta = pi*(j - 0.25); assert np.max(abs(beta + 1/(8*beta) - pi*xC)) < 5e-3
slope, c4 = np.polyfit((dF/BR)**2, (j + 0.5)**2, 1); dFfit = dF*sqrt(slope)
nf = (Fb - dFfit/2)/(2*pi), (Fb + dFfit/2)/(2*pi); alfit = alpha_from(*nf)
assert abs(alfit/al - 1) < 1e-3 and abs(c4/(4*dl**2) - 1) < 1e-2

cm2 = 1/(a0*100)**2
print(f"units: B {tesla:.6g} T, E {eV:.6g} eV, T {kelvin:.6g} K, alpha {eV*a0*1e12:.6g} meV nm")
print(f"inputs: m = {m}, g = {g}, alpha = {al} au = {al*eV*a0*1e12:.4g} meV nm")
print(f"n = {n:.4g} au = {n*cm2:.4g} cm^-2, T = {T:.3g} au = {T*kelvin:.4g} K")
print(f"mu = {mu:.6g} au = {mu*eV*1e3:.5g} meV, m alpha^2 = {m*al**2:.4g} au")
print(f"kR = {kR:.5g}, k0 = {k0:.6g}, k+ = {kp:.6g}, k- = {km:.6g} bohr^-1")
print(f"n+ = {npl:.6g}, n- = {nmi:.6g}, dn = {dn:.6g} bohr^-2, dn/n = {dn/n:.5f}")
print(f"m+ = {m*kp/k0:.6f}, m- = {m*km/k0:.6f} m_e, kR/k0 = {kR/k0:.5f}")
print(f"F+ = {kp**2/2:.6g} au = {kp**2/2*tesla:.4f} T, F- = {km**2/2:.6g} au = {km**2/2*tesla:.4f} T")
print(f"Fbar = {Fb:.6g} au = {Fb*tesla:.4f} T, dF = {dF:.6g} au = {dF*tesla:.4f} T")
print(f"Fbar/dF = {Fb/dF:.3f}, delta = {dl:.4f}, 4 delta^2 = {4*dl**2:.4f}")
print(f"alpha exact = {alpha_from(npl, nmi):.6f} au")
print(f"alpha with 2n = {al1:.6f} au ({100*(al1/al-1):+.3f} %)")
print(f"alpha with 2(n-dn) = {al2:.6f} au ({100*(al2/al-1):+.3f} %)")
print(f"max |direct - Poisson|: Rashba {errR:.1e}, cylinder {errC:.1e}")
print("Rashba: j, dF/B, B(au), B(T), B numeric(T), B for j+1/2 (T)")
for i in range(5):
    print(f" {j[i]} {xR[i]:.4f} {Bj[i]:.4e} {Bj[i]*tesla:.4f} {BR[i]*tesla:.4f} {dF/(j[i]+.5)*tesla:.4f}")
print(f"absent semiclassical j=0 node: B = {2*dF*tesla:.4f} T")
print("Rashba: j, X, R(X), (a+ - a-)/R formula, numeric")
for i in range(5):
    print(f" {j[i]} {X(Bj[i]):.4f} {R(X(Bj[i])):.4f} {da[i]:+.4f} {resR[i]*(-1)**j[i]:+.4f}")
print(f"X coth X = 2 at X = {brentq(lambda x: x/np.tanh(x) - 2, 1, 3):.4f}")
print(f"fit to numeric nodes: dF = {dFfit:.5g} au = {dFfit*tesla:.4f} T, 4 delta^2 = {c4:.4f}")
print(f"fit: n+ = {nf[0]:.6g}, n- = {nf[1]:.6g} bohr^-2, alpha = {alfit:.6f} au")
print(f"cylinder: t = {t:.5g} au = {t*eV*1e3:.4f} meV, mu = {muc:.6g} au, spin factor = {spin:.4f}")
print("cylinder: k, zero of J0, dF/B, k-1/4, B(T), B numeric(T)")
for i in range(5):
    print(f" {j[i]} {pi*xC[i]:.4f} {xC[i]:.4f} {j[i]-.25:.2f} {dF/xC[i]*tesla:.4f} {BC[i]*tesla:.4f}")
print(f"cylinder max residual at nodes = {np.max(abs(resC)):.1e}")
z1 = jn_zeros(1, 4)
print("|J0| at antinodes:", " ".join(f"{abs(v):.4f}" for v in j0(z1)))
print("sqrt(2/(pi z)) there:", " ".join(f"{v:.4f}" for v in sqrt(2/(pi*z1))))
for name, x in (("Rashba", xR), ("cylinder", xC)):
    d = x[4] - x[3]
    print(f"{name} nodes 4,5: spacing = {d:.4f}, naive dF = {dF/d*tesla:.4f} T, offset = {(x[4]/d) % 1:.3f}")
dFn = dF/(xR[4] - xR[3]); dFc = dF/(xC[4] - xC[3])
print(f"alpha from naive Rashba spacing = {alpha_from((Fb-dFn/2)/(2*pi), (Fb+dFn/2)/(2*pi)):.6f} au")
print(f"false alpha from cylinder spacing = {alpha_from((Fb-dFc/2)/(2*pi), (Fb+dFc/2)/(2*pi)):.6f} au")
print("ALL CHECKS PASSED")
```

Printed output:

```
units: B 235052 T, E 27.2114 eV, T 315775 K, alpha 1439.96 meV nm
inputs: m = 0.04, g = -4.0, alpha = 0.007 au = 10.08 meV nm
n = 2.8e-05 au = 9.999e+11 cm^-2, T = 4e-06 au = 1.263 K
mu = 0.00219715 au = 59.788 meV, m alpha^2 = 1.96e-06 au
kR = 0.00028, k0 = 0.0132609, k+ = 0.0129809, k- = 0.0135409 bohr^-1
n+ = 1.34091e-05, n- = 1.45909e-05, dn = 1.1819e-06 bohr^-2, dn/n = 0.04221
m+ = 0.039155, m- = 0.040845 m_e, kR/k0 = 0.02111
F+ = 8.42515e-05 au = 19.8035 T, F- = 9.16776e-05 au = 21.5490 T
Fbar = 8.79646e-05 au = 20.6762 T, dF = 7.42609e-06 au = 1.7455 T
Fbar/dF = 11.845, delta = 0.5400, 4 delta^2 = 1.1664
alpha exact = 0.007000 au
alpha with 2n = 0.006998 au (-0.022 %)
alpha with 2(n-dn) = 0.007151 au (+2.157 %)
max |direct - Poisson|: Rashba 3.7e-05, cylinder 2.2e-14
Rashba: j, dF/B, B(au), B(T), B numeric(T), B for j+1/2 (T)
 1 1.0410 7.1339e-06 1.6768 1.6786 1.1637
 2 2.2547 3.2936e-06 0.7742 0.7742 0.6982
 3 3.3292 2.2306e-06 0.5243 0.5243 0.4987
 4 4.3685 1.6999e-06 0.3996 0.3996 0.3879
 5 5.3929 1.3770e-06 0.3237 0.3237 0.3174
absent semiclassical j=0 node: B = 3.4910 T
Rashba: j, X, R(X), (a+ - a-)/R formula, numeric
 1 0.4427 0.9681 -0.0274 -0.0271
 2 0.9589 0.8617 -0.0271 -0.0266
 3 1.4159 0.7303 -0.0163 -0.0160
 4 1.8579 0.5941 -0.0020 -0.0020
 5 2.2936 0.4676 +0.0141 +0.0138
X coth X = 2 at X = 1.9150
fit to numeric nodes: dF = 7.4259e-06 au = 1.7455 T, 4 delta^2 = 1.1680
fit: n+ = 1.34091e-05, n- = 1.45909e-05 bohr^-2, alpha = 0.007000 au
cylinder: t = 4.6413e-05 au = 1.2630 meV, mu = 0.00219911 au, spin factor = 0.9686
cylinder: k, zero of J0, dF/B, k-1/4, B(T), B numeric(T)
 1 2.4048 0.7655 0.75 2.2803 2.2714
 2 5.5201 1.7571 1.75 0.9934 0.9927
 3 8.6537 2.7546 2.75 0.6337 0.6335
 4 11.7915 3.7534 3.75 0.4651 0.4650
 5 14.9309 4.7527 4.75 0.3673 0.3672
cylinder max residual at nodes = 3.6e-06
|J0| at antinodes: 0.4028 0.3001 0.2497 0.2184
sqrt(2/(pi z)) there: 0.4076 0.3012 0.2502 0.2186
Rashba nodes 4,5: spacing = 1.0244, naive dF = 1.7039 T, offset = 0.264
cylinder nodes 4,5: spacing = 0.9993, naive dF = 1.7467 T, offset = 0.756
alpha from naive Rashba spacing = 0.006833 au
false alpha from cylinder spacing = 0.007005 au
ALL CHECKS PASSED
```
